# Why the microwave impedance microscopy loss signal peaks at intermediate conductance: a numerical check

```python
"""Microwave impedance microscopy: lumped tip-sample circuit.

Result under test: a coupling capacitance Cc in series with a parallel pair
(conductance G, capacitance Cs) has a real admittance which, as a function
of G at fixed angular frequency w, peaks at G = w*(Cc+Cs), with height
w*Cc**2/(2*(Cc+Cs)). Time factor exp(+j*w*t). SI units inside the program.
The example is a flat disc tip over a thin insulating film on rutile TiO2.
A quasi-static field solution sizes the error of the lumped circuit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipkm1, spherical_jn

e, hbar, kB = const.e, const.hbar, const.k
eps0, mu0, me = const.epsilon_0, const.mu_0, const.m_e


def admittance(G, w, Cc, Cs):
    """Series and parallel combination, straight from the circuit."""
    return 1 / (1 / (1j * w * Cc) + 1 / (G + 1j * w * Cs))


def log_peak(function, low, high):
    """Position of the maximum of function(x), searched in ln x."""
    found = minimize_scalar(lambda u: -function(np.exp(u)),
                            bounds=(np.log(low), np.log(high)),
                            method="bounded", options={"xatol": 1e-9})
    return np.exp(found.x)


# ---------- circuit tests in dimensionless units ----------
for w, Cc, Cs in [(1.0, 1.0, 2.0), (2.3, 0.4, 0.1), (0.7, 3.0, 5.0)]:
    C = Cc + Cs
    Gp = w * C
    height = w * Cc**2 / (2 * C)

    def real_part(G):
        return admittance(G, w, Cc, Cs).real

    assert abs(log_peak(real_part, Gp / 300, Gp * 200) / Gp - 1) < 1e-5
    assert abs(real_part(Gp) / height - 1) < 1e-12
    lower = brentq(lambda G: real_part(G) - height / 2, Gp * 1e-3, Gp)
    upper = brentq(lambda G: real_part(G) - height / 2, Gp, Gp * 1e3)
    assert abs(lower / Gp - (2 - np.sqrt(3))) < 1e-8
    assert abs(upper / Gp - (2 + np.sqrt(3))) < 1e-8
    G_scan = Gp * np.logspace(-3, 3, 61)
    Y_scan = admittance(G_scan, w, Cc, Cs)
    Y_open = 1j * w * Cc * Cs / C
    centre = Y_open + 1j * height
    assert np.allclose(abs(Y_scan - centre), height, rtol=1e-10)
    assert np.all(np.diff(Y_scan.imag) > 0)
    assert np.allclose((Y_scan - Y_open).imag / Y_scan.real,
                       G_scan / Gp, rtol=1e-8)
    # at fixed G the real part has no peak in frequency; real part / w has
    G_fixed = 1.7
    w_scan = G_fixed / C * np.logspace(-2, 2, 101)
    assert np.all(np.diff(admittance(G_fixed, w_scan, Cc, Cs).real) > 0)
    w_peak = log_peak(lambda v: admittance(G_fixed, v, Cc, Cs).real / v,
                      G_fixed / C / 300, G_fixed / C * 200)
    assert abs(w_peak * C / G_fixed - 1) < 1e-5

    # time-domain power for a drive V = cos(w t)
    for x in (0.5, 1.0, 2.0):
        G = x * Gp

        def circuit(t, y):
            dV = -w * np.sin(w * t)
            du = (Cc * dV - G * y[0]) / C
            return [du, np.cos(w * t) * Cc * (dV - du), G * y[0]**2]

        period = 2 * np.pi / w
        run = solve_ivp(circuit, (0, 11 * period), [0.0, 0.0, 0.0],
                        t_eval=[10 * period, 11 * period],
                        rtol=1e-9, atol=1e-11)
        supplied, burnt = (run.y[1:, 1] - run.y[1:, 0]) / period
        expected = height / (x + 1 / x)   # half of the real admittance
        assert abs(supplied / expected - 1) < 1e-5
        assert abs(burnt / expected - 1) < 1e-5


# ---------- disc capacitance from direct Coulomb integration ----------
def disc_potential(r):
    """Potential times eps*a/Q of density Q/(2 pi a sqrt(a^2-r^2)), a=1."""
    def ring(theta):
        s = np.sin(theta)
        return s * 4 * ellipkm1(((r - s) / (r + s))**2) / (r + s)
    split = np.arcsin(r)
    total = (quad(ring, 0, split, limit=200)[0]
             + quad(ring, split, np.pi / 2, limit=200)[0])
    return total / (8 * np.pi**2)


for r in (0.2, 0.5, 0.85):
    assert abs(disc_potential(r) * 8 - 1) < 1e-6
# both faces give 8*eps*a, so one half-space gives 4*eps*a


# ---------- quasi-static field of a disc over film and sample ----------
def field_table(gap_ratio, basis=24, nodes=800):
    """Nodes in k*a, weights and transforms of even Legendre functions."""
    x, weight = np.polynomial.legendre.leggauss(nodes)
    top = 15 / gap_ratio
    ka = (x + 1) * top / 2
    waves = np.array([(-1)**n * spherical_jn(2 * n, ka)
                      for n in range(basis)])
    return gap_ratio, ka, weight * top / 2, waves


def film_response(film, sample, kd):
    t = np.tanh(kd)
    return film * (sample + film * t) / (film + sample * t)


def disc_capacitance(table, film, sample):
    """Complex capacitance divided by eps0*a; air above the disc."""
    gap_ratio, ka, weight, waves = table
    kernel = 1 / (1 + film_response(film, sample, ka * gap_ratio))
    limit = 1 / (1 + film)
    order = np.arange(len(waves))
    matrix = np.diag(limit * np.pi / (2 * (4 * order + 1))).astype(complex)
    matrix += (waves * (weight * (kernel - limit))) @ waves.T
    source = np.zeros(len(waves))
    source[0] = 1
    return 2 * np.pi * np.linalg.solve(matrix, source)[0]


def diffusive_permittivity(eps, s, k, q):
    """s = sigma/(j w eps); q = inverse decay length of the charge."""
    return eps * (1 + s) / (1 + s * k / q)


# two-layer matching, solved as linear equations
film_t, sample_t, kd_t = 3.0, 20 - 7j, 0.4
down, up = np.exp(-kd_t), np.exp(kd_t)
P, Q = np.linalg.solve(
    np.array([[1, 1], [(film_t - sample_t) * down,
                       -(film_t + sample_t) * up]]), np.array([1, 0]))
assert abs(film_t * (P - Q) - film_response(film_t, sample_t, kd_t)) < 1e-10

# close-plate limit: air gap over a nearly perfect conductor
thin = 0.04
plate = disc_capacitance(field_table(thin), 1.0, 1e9).real
edge_formula = np.pi / thin + 2 * (np.log(8 * np.pi / thin) - 1)
assert abs(plate / edge_formula - 1) < 0.01   # formula is asymptotic

# drift, diffusion and Poisson equation; eps = sigma = D = 1
k_t, w_t, depth = 0.7, 0.6, 25.0


def transport(z, y):
    return np.array([y[1], k_t**2 * y[0] - y[2], y[3],
                     (k_t**2 + 1 + 1j * w_t) * y[2]])


def edges(y0, y1):
    return np.array([y0[0] - 1, y0[1] + y0[3], y1[0], y1[2]])


z_mesh = np.linspace(0, depth, 300)
bvp = solve_bvp(transport, edges, z_mesh, np.zeros((4, 300), complex),
                tol=1e-6, max_nodes=20000)
assert bvp.success
q_t = np.sqrt(k_t**2 + 1 + 1j * w_t)
assert abs(-bvp.y[1, 0] / k_t
           - diffusive_permittivity(1, 1 / (1j * w_t), k_t, q_t)) < 1e-4

# ---------- worked example: rough values for conducting rutile ----------
freq, a, d = 1e9, 50e-9, 5e-9
film_eps, eps_c, eps_ab = 3.9, 160.0, 90.0
mobility, T, drive, Z0 = 1e-4, 300.0, 0.02, 50.0
w = 2 * np.pi * freq
sample_eps = np.sqrt(eps_c * eps_ab)
eps = eps0 * sample_eps
Cc = eps0 * film_eps * np.pi * a**2 / d
Cs = 4 * eps * a
C = Cc + Cs
Gp = w * C
sigma_p = Gp / (4 * a)
height = w * Cc**2 / (2 * C)
found_sigma = log_peak(
    lambda s: admittance(4 * s * a, w, Cc, Cs).real / height,
    sigma_p / 300, sigma_p * 200)
assert abs(found_sigma / (w * eps * (1 + Cc / Cs)) - 1) < 1e-5
density = sigma_p / (e * mobility)
Y_peak = admittance(Gp, w, Cc, Cs)
Y_open = admittance(0.0, w, Cc, Cs)


def reflection(Y):
    return (1 - Z0 * Y) / (1 + Z0 * Y)


signal = reflection(Y_peak) - reflection(Y_open)
linear = -2 * Z0 * (Y_peak - Y_open)
linear_error = abs(signal / linear - 1)
assert linear_error < 1e-3

# field solution without and with carrier diffusion
table = field_table(d / a)


def field_real(sigma, diffusion, tab=table):
    s = sigma / (1j * w * eps)
    sample = sample_eps * (1 + s)
    if diffusion:
        debye2 = mobility * kB * T / e * eps / sigma
        k = tab[1] / a
        q = np.sqrt(k**2 + (1 + 1 / s) / debye2 * 1.0)
        # 1/s equals j*w*eps/sigma
        sample = diffusive_permittivity(sample_eps, s, k, q)
    return (1j * w * eps0 * a * disc_capacitance(tab, film_eps, sample)).real


field_results = []
check_table = field_table(d / a, basis=18, nodes=600)
for diffusion in (False, True):
    scan = np.array([field_real(s, diffusion)
                     for s in sigma_p * np.logspace(-2, 2, 41)])
    slope = np.sign(np.diff(scan))
    assert slope[0] > 0 > slope[-1] and np.sum(slope[1:] != slope[:-1]) == 1
    s_max = log_peak(lambda s: field_real(s, diffusion) / height,
                     sigma_p / 100, sigma_p * 100)
    top = field_real(s_max, diffusion)
    assert abs(field_real(s_max, diffusion, check_table) / top - 1) < 1e-3
    field_results.append((s_max, top))

# other neglected effects
debye = np.sqrt(eps * kB * T / (e**2 * density))
offset = 0.5
film_as_sample = sample_eps * d / film_eps
depletion = (np.sqrt(film_as_sample**2 + 2 * eps * offset / (e * density))
             - film_as_sample)
inside = quad(lambda u: e * density * depletion**2 * (1 - u) / eps, 0, 1)[0]
across = e * density * depletion * d / (eps0 * film_eps)
assert abs((inside + across) / offset - 1) < 1e-9


def anisotropic_real(s, ratio=3.0):
    along = s * np.sqrt(ratio) + 1j * w * eps0 * eps_c
    plane = s / np.sqrt(ratio) + 1j * w * eps0 * eps_ab
    sample = 4 * a * np.sqrt(along) * np.sqrt(plane)
    return (1 / (1 / (1j * w * Cc) + 1 / sample)).real / height


sigma_aniso = log_peak(anisotropic_real, sigma_p / 100, sigma_p * 100)
band_states = 2 * (me * kB * T / (2 * np.pi * hbar**2))**1.5
barrier, barrier_mass = 3.0, 0.5
kappa = np.sqrt(2 * barrier_mass * me * barrier * e) / hbar
kap_d = kappa * d
transverse = quad(lambda v: v * np.exp(-2 * (np.sqrt(kap_d**2 + v**2)
                                             - kap_d)), 0, 40)[0]
G_tunnel = (2 * e**2 / const.h * np.pi * a**2 / (2 * np.pi * d**2)
            * transverse * np.exp(-2 * kap_d))
em_length = 1 / (w * np.sqrt(mu0 * abs(eps - 1j * sigma_p / w)))
node_voltage = drive * abs(1j * w * Cc / (Gp + 1j * w * C))
sigma_cold = w * (Cc + 2 * Cs) / (4 * a)
assert G_tunnel < 1e-6 * w * Cc and em_length > 100 * a

print(f"frequency = {freq/1e9:.1f} GHz")
print(f"tip radius = {a*1e9:.0f} nm")
print(f"film thickness = {d*1e9:.0f} nm")
print(f"film relative permittivity = {film_eps:.1f}")
print(f"TiO2 permittivity along c, across c = {eps_c:.0f}, {eps_ab:.0f}")
print(f"TiO2 effective permittivity = {sample_eps:.0f}")
print(f"mobility = {mobility*1e4:.1f} cm2/Vs")
print(f"temperature = {T:.0f} K")
print(f"coupling capacitance Cc = {Cc*1e18:.2f} aF")
print(f"sample capacitance Cs = {Cs*1e18:.2f} aF")
print(f"Cc+Cs = {C*1e18:.2f} aF")
print(f"Cc/Cs = {Cc/Cs:.4f}")
print(f"peak conductance G* = {Gp*1e6:.4f} uS")
print(f"G* in atomic units = {Gp*hbar/e**2:.4e} e^2/hbar")
print(f"peak conductivity = {sigma_p/100:.5f} S/cm")
print(f"carrier density at peak = {density/1e6:.3e} cm^-3")
print(f"peak Re Y = {height*1e9:.3f} nS")
print(f"Im Y at peak = {Y_peak.imag*1e9:.3f} nS")
print(f"Im Y at G=0 = {Y_open.imag*1e9:.3f} nS")
print(f"Im Y at infinite G = {w*Cc*1e9:.3f} nS")
print(f"half-height G low, high = {(2-3**.5)*Gp*1e6:.4f}, "
      f"{(2+3**.5)*Gp*1e6:.4f} uS")
for x in (0.01, 0.1, 1.0, 10.0, 100.0):
    Y = admittance(x * Gp, w, Cc, Cs)
    print(f"G/G* = {x:g}: Re Y = {Y.real*1e9:.3f} nS, "
          f"Im Y = {Y.imag*1e9:.3f} nS")
print(f"line impedance = {Z0:.0f} ohm")
print(f"reflection change, G=0 to G* = {abs(signal):.3e}")
print(f"relative error of linear reflection = {linear_error:.1e}")
for name, (s_max, top) in zip(("field", "field+diffusion"), field_results):
    print(f"{name}: peak conductivity = {s_max/100:.5f} S/cm")
    print(f"{name}: position/lumped = {s_max/sigma_p:.3f}")
    print(f"{name}: peak Re Y = {top*1e9:.3f} nS")
    print(f"{name}: height/lumped = {top/height:.3f}")
print(f"Debye length at lumped peak = {debye*1e9:.1f} nm")
print(f"depletion depth, {offset:.1f} V offset = {depletion*1e9:.1f} nm")
print(f"anisotropic sigma (3:1): position/lumped = "
      f"{sigma_aniso/sigma_p:.4f}")
print(f"anisotropic sigma (3:1): height/lumped = "
      f"{anisotropic_real(sigma_aniso):.4f}")
print(f"density/band states at free mass = {density/band_states:.4f}")
print(f"tip drive amplitude = {drive*1e3:.0f} mV")
print(f"drive amplitude/film thickness = {drive/d/1e8:.3f} MV/cm")
print(f"sample node amplitude at peak = {node_voltage*1e3:.2f} mV")
print(f"thermal voltage = {kB*T/e*1e3:.2f} mV")
print(f"tunnel barrier, mass = {barrier:.1f} eV, {barrier_mass:.1f} m_e")
print(f"tunnel conductance/(w Cc) = {G_tunnel/(w*Cc):.1e}")
print(f"electromagnetic length in TiO2 = {em_length*1e3:.2f} mm")
print(f"peak conductivity, doubled permittivity = "
      f"{sigma_cold/100:.5f} S/cm")
print("all tests passed")
```

Running it gives:

```
frequency = 1.0 GHz
tip radius = 50 nm
film thickness = 5 nm
film relative permittivity = 3.9
TiO2 permittivity along c, across c = 160, 90
TiO2 effective permittivity = 120
mobility = 1.0 cm2/Vs
temperature = 300 K
coupling capacitance Cc = 54.24 aF
sample capacitance Cs = 212.50 aF
Cc+Cs = 266.74 aF
Cc/Cs = 0.2553
peak conductance G* = 1.6760 uS
G* in atomic units = 6.8854e-03 e^2/hbar
peak conductivity = 0.08380 S/cm
carrier density at peak = 5.230e+17 cm^-3
peak Re Y = 34.652 nS
Im Y at peak = 306.159 nS
Im Y at G=0 = 271.507 nS
Im Y at infinite G = 340.811 nS
half-height G low, high = 0.4491, 6.2549 uS
G/G* = 0.01: Re Y = 0.693 nS, Im Y = 271.514 nS
G/G* = 0.1: Re Y = 6.862 nS, Im Y = 272.193 nS
G/G* = 1: Re Y = 34.652 nS, Im Y = 306.159 nS
G/G* = 10: Re Y = 6.862 nS, Im Y = 340.124 nS
G/G* = 100: Re Y = 0.693 nS, Im Y = 340.804 nS
line impedance = 50 ohm
reflection change, G=0 to G* = 4.900e-06
relative error of linear reflection = 2.9e-05
field: peak conductivity = 0.08667 S/cm
field: position/lumped = 1.034
field: peak Re Y = 42.823 nS
field: height/lumped = 1.236
field+diffusion: peak conductivity = 0.08692 S/cm
field+diffusion: position/lumped = 1.037
field+diffusion: peak Re Y = 25.707 nS
field+diffusion: height/lumped = 0.742
Debye length at lumped peak = 18.1 nm
depletion depth, 0.5 V offset = 36.8 nm
anisotropic sigma (3:1): position/lumped = 0.9899
anisotropic sigma (3:1): height/lumped = 0.9837
density/band states at free mass = 0.0208
tip drive amplitude = 20 mV
drive amplitude/film thickness = 0.040 MV/cm
sample node amplitude at peak = 2.88 mV
thermal voltage = 25.85 mV
tunnel barrier, mass = 3.0 eV, 0.5 m_e
tunnel conductance/(w Cc) = 1.0e-22
electromagnetic length in TiO2 = 3.44 mm
peak conductivity, doubled permittivity = 0.15056 S/cm
all tests passed
```
